# Counting the 122 magnetic point groups

A magnetic point group $M$ is a finite group whose elements are spatial operations $g$ (proper or improper rotations) and primed operations $g'=1'g$. The operation $1'$ reverses every magnetic moment, leaves positions alone, commutes with every $g$ and satisfies $1'1'=1$. The spatial parts map some three-dimensional lattice onto itself.

**Conventions.**

- Two groups are equivalent, and count once, if a rotation of the axes carries one into the other with primes preserved. Inversion $\bar1$ commutes with every operation, so allowing improper changes of axes gives the same classes.
- Group names are Hermann–Mauguin symbols. The symbol $32$ thus names the group of a threefold axis with perpendicular twofold axes.
- A sign character of a group is a homomorphism $\chi$ into $\{+1,-1\}$. For a finite group these are the real one-dimensional irreps, because a real number with a finite power equal to 1 is $\pm1$.

**Result.** There are 32 ordinary groups without primes, 32 grey groups that contain $1'$, and 58 black-white groups:

$$M=H+1'(G-H),\qquad H\subset G \text{ of index 2}.$$

Each black-white group comes from a non-trivial sign character of $G$ with kernel $H$. Characters related by a rotation that maps $G$ onto itself give the same class.

## Derivation 1: sign characters of the point groups

### Three kinds of group

Let $G$ be the group of spatial parts of $M$.

1. If $M$ has no primed element, $M=G$.
2. If $1'\in M$, every $g\in G$ occurs both plain and primed, so $M=G+1'G$.
3. Otherwise each $g$ occurs once. If $g$ and $g'$ were both present, $g'g^{-1}=1'$ would be too. Set $\chi(g)=+1$ if $g$ is plain and $-1$ if it is primed. Primes cancel in pairs, so $\chi$ is a sign character. It is non-trivial, and its kernel $H$ has index 2.

Conversely, every non-trivial $\chi$ defines a group of the third kind, and every subgroup of index 2 is the kernel of one $\chi$. The first two kinds contribute one class for each of the 32 crystallographic point groups. It remains to count pairs $(G,H)$ up to rotation.

### How many characters

Let $h(G)$ be the number of sign characters, including the trivial one. Then $G$ has $h(G)-1$ subgroups of index 2.

- **Cyclic, order $n$.** The generator may have sign $a$ if $a^n=1$. Hence $h=\sum_{a=\pm1}(1+a^n)/2$, which is 2 for even $n$ and 1 for odd $n$.
- **Dihedral, order $2n$.** The generators obey $R^n=S^2=(RS)^2=1$. Signs $a$ for $R$ and $b$ for $S$ need $a^n=1$, with $b$ free. Hence $h=\sum_{a,b=\pm1}(1+a^n)/2$, which is 4 for even $n$ and 2 for odd $n$.
- **Group $23$.** Its threefold rotations generate it, and each has sign $+1$. Hence $h=1$.
- **Group $432$.** A sign character is $+1$ on the subgroup $23$, which has index 2. Hence $h=2$. The group $\bar43m$ is isomorphic to $432$ and has the same $h$.
- **Product with $\{1,\bar1\}$.** The sign of $\bar1$ is free, so $h$ doubles.

These rules cover all the point groups, since $mm2$, $3m$, $4m m$, $\bar42m$, $6m m$ and $\bar6m2$ are dihedral as abstract groups, and $m$, $\bar4$ and $\bar6$ are cyclic.

Three groups, $1$, $3$ and $23$, have $h=1$ and no black-white partner. Thirteen groups have $h=2$ and one partner each: $\bar1$, $2$, $m$, $4$, $\bar4$, $\bar3$, $32$, $3m$, $6$, $\bar6$, $m\bar3$, $432$ and $\bar43m$. The remaining groups have $h=4$ or $h=8$, hence three or seven subgroups of index 2.

### Which subgroups are equivalent

Subgroups of different types are inequivalent. For those of equal type, let $R_z(\varphi)$ be a rotation about the main axis and $2_x$ a perpendicular twofold rotation. Then

$$R_z(\varphi)\,2_x\,R_z(-\varphi)=R_z(2\varphi)\,2_x .$$

With $\varphi=\pi/n$ and $n=2,4,6$, this exchanges the two classes of perpendicular twofold axes. Multiplication by $\bar1$ gives the same exchange for the mirrors $\bar1\,2_x$. In $222$ and $mmm$ a threefold rotation about $[111]$ permutes the three axes. These rotations relate all the repeated entries below.

| $G$ | Subgroups $H$ of index 2 | Classes |
|---|---|---|
| $2/m$ | $2,\ m,\ \bar1$ | 3 |
| $4/m$ | $4,\ \bar4,\ 2/m$ | 3 |
| $6/m$ | $6,\ \bar6,\ \bar3$ | 3 |
| $\bar42m$ | $\bar4,\ 222,\ mm2$ | 3 |
| $\bar6m2$ | $\bar6,\ 32,\ 3m$ | 3 |
| $\bar3m$ | $\bar3,\ 32,\ 3m$ | 3 |
| $m\bar3m$ | $m\bar3,\ 432,\ \bar43m$ | 3 |
| $mm2$ | $2$; $m$ twice | 2 |
| $422$ | $4$; $222$ twice | 2 |
| $4m m$ | $4$; $mm2$ twice | 2 |
| $622$ | $6$; $32$ twice | 2 |
| $6m m$ | $6$; $3m$ twice | 2 |
| $222$ | $2$ three times | 1 |
| $mmm$ | $222$; $mm2$ three times; $2/m$ three times | 3 |
| $4/mmm$ | $4/m,\ 422,\ 4m m$; $mmm$ twice; $\bar42m$ twice | 5 |
| $6/mmm$ | $6/m,\ 622,\ 6m m$; $\bar3m$ twice; $\bar6m2$ twice | 5 |

Each row lists $h(G)-1$ different subgroups, so it is complete. The table gives 45 classes. With the thirteen groups that have one partner each, the number of black-white classes is 58. The total is

$$N=N_{\rm ordinary}+N_{\rm grey}+N_{\rm bw},$$

that is, 32 + 32 + 58 = 122.

The point groups have 73 non-trivial sign characters altogether. Rotational equivalence reduces this number to 58.

## Derivation 2: building up from rotation groups

### Separating the rotations

Every improper rotation is $\bar1$ times a proper one. Each element of $M$ is therefore uniquely $p\,v$, with $p$ a proper rotation and $v$ in

$$V=\{1,\ \bar1,\ 1',\ \bar1'\}.$$

All elements of $V$ commute with everything and square to 1. Let $P$ be the group of rotations $p$ that occur, and let $K=M\cap V$.

For a given $p$, two possible factors $v$ differ by an element of $K$. The factors thus form a coset $\phi(p)$ of $K$. Since $(pv)(qw)=(pq)(vw)$, the map $\phi:P\to V/K$ is a homomorphism. Conversely, every triple $(P,K,\phi)$ defines a group $M$. A rotation of the axes changes $P$ and $\phi$ but leaves $K$ fixed.

Inversion maps every lattice onto itself, so $M$ is crystallographic if and only if $P$ is. There are eleven choices of $P$: $1$, $2$, $3$, $4$, $6$, $222$, $32$, $422$, $622$, $23$ and $432$.

### Counting the maps

Let $X$ be the set of sign characters of $P$. Let $n_1$ be the number of classes in $X$, and $n_2$ the number of classes of ordered pairs from $X$, under rotations that map $P$ onto itself.

- $K=V$: the quotient is trivial, giving 1 group.
- $K$ of order 2: there are three choices, and $V/K$ has two elements. This gives $3n_1$ groups.
- $K=\{1\}$: a map into $V$ is a pair of sign characters, one for $\bar1$ and one for $1'$. This gives $n_2$ groups.

Each $P$ therefore yields

$$N(P)=1+3n_1+n_2 .$$

Ordinary groups lack primes. They have $K=\{1,\bar1\}$ with trivial $\phi$, or $K=\{1\}$ with $\phi$ taking values in $\{1,\bar1\}$, which makes $1+n_1$. Grey groups have $K=V$ or $K=\{1,1'\}$, which again makes $1+n_1$. The black-white groups are the remainder:

$$N_{\rm bw}(P)=n_1+n_2-1 .$$

### The class numbers

Burnside's lemma states that the number of classes under a finite permutation group is the average number of fixed elements. An ordered pair is fixed if both members are, so for pairs the fixed numbers are squared.

- **$1,3,23$:** $X$ has one element, so $n_1=n_2=1$.
- **$2,4,6,32,432$:** $X$ has two elements, and both are fixed. Hence $n_1=2$ and $n_2=4$.
- **$222$:** each non-trivial character is $+1$ on one of the three twofold axes. The rotations permute the axes in all six ways. The identity fixes all four characters, each of three exchanges fixes two, and each of two cyclic permutations fixes one:

$$n_1=\frac{4+3\cdot2+2\cdot1}{6}=2,\qquad n_2=\frac{4^2+3\cdot2^2+2\cdot1^2}{6}=5 .$$

- **$422,622$:** a character has sign $a$ on the main rotation and $b$ on $2_x$. Exchanging the classes of twofold axes sends $(a,b)$ to $(a,ab)$, which fixes the two characters with $a=+1$:

$$n_1=\frac{4+2}{2}=3,\qquad n_2=\frac{4^2+2^2}{2},$$

so that $n_2$ = 10.

| $P$ | All groups, per $P$ | Ordinary, per $P$ | Black-white, per $P$ |
|---|---|---|---|
| $1,\ 3,\ 23$ | 5 | 2 | 1 |
| $2,\ 4,\ 6,\ 32,\ 432$ | 11 | 3 | 5 |
| $222$ | 12 | 3 | 6 |
| $422,\ 622$ | 20 | 4 | 12 |

Summing over the eleven rotation groups gives 122 magnetic point groups. Of these, 32 are ordinary, 32 are grey and 58 are black-white.

## Worked case: $4/mmm$

Characters of $4/mmm$ are fixed by the signs of $4$, $2_x$ and $\bar1$. The seven non-trivial ones form five classes. In irrep labels, $B_1$ is $+1$ on $2_x$ and $B_2$ is $+1$ on the diagonal axis $2_{xy}$. A rotation by $\pi/4$ exchanges $B_{1g}$ with $B_{2g}$ and $B_{1u}$ with $B_{2u}$, so one of each suffices.

Derivation 2 gives the same five. Here $P=422$, and $K$ has order 2 without containing $1'$. For $K=\{1,\bar1\}$ there are $n_1-1=2$ classes with primes, and for $K=\{1,\bar1'\}$ there are $n_1=3$.

Symmetry also fixes the number of independent coefficients. Write $g=Q$ or $g=\bar1Q$, with $Q$ a proper rotation. Averaging traces over $G$ gives

$$n_M=\frac1{|G|}\sum_g\chi(g)\,\mathrm{tr}\,Q,\qquad n_\alpha=\frac1{|G|}\sum_g\chi(g)\det(g)\,(\mathrm{tr}\,Q)^2,$$

$$n_\Lambda=\frac1{|G|}\sum_g\chi(g)\,\mathrm{tr}\,Q\;\frac{(\mathrm{tr}\,Q)^2+\mathrm{tr}\,Q^2}{2}.$$

Here $n_M$ counts components of a net magnetisation. The number $n_\alpha$ counts coefficients of the linear magnetoelectric energy $-\alpha_{ij}E_iH_j$, and $n_\Lambda$ those of the piezomagnetic relation $M_i=\Lambda_{ijk}\sigma_{jk}$ with symmetric stress $\sigma$.

| Irrep | Signs of $4,\,2_x,\,\bar1$ | $H$ | Magnetic group | $n_M$ | $n_\Lambda$ | $n_\alpha$ |
|---|---|---|---|---|---|---|
| $A_{2g}$ | $+,-,+$ | $4/m$ | $4/mm'm'$ | 1 | 3 | 0 |
| $B_{1g}$ | $-,+,+$ | $mmm$ | $4'/mmm'$ | 0 | 2 | 0 |
| $A_{1u}$ | $+,+,-$ | $422$ | $4/m'm'm'$ | 0 | 0 | 2 |
| $A_{2u}$ | $+,-,-$ | $4m m$ | $4/m'mm$ | 0 | 0 | 1 |
| $B_{1u}$ | $-,+,-$ | $\bar42m$ | $4'/m'm'm$ | 0 | 0 | 1 |

### A model rutile-type antiferromagnet

Take a model tetragonal crystal with magnetic sites $A$ at $(0,0,0)$ and $B$ at $(\tfrac12,\tfrac12,\tfrac12)$. The anions lie at $\pm(u,u,0)$ from $A$ and $\pm(u,-u,0)$ from $B$, with $0<u<\tfrac12$. The assumed moments are equal, along $+z$ on $A$ and $-z$ on $B$.

1. The anion pairs at $A$ and $B$ point along different diagonals. No pure translation joins the sites, so $1'$ is absent from the point group.
2. The operation $4$ turns one diagonal into the other. It must be combined with the shift $(\tfrac12,\tfrac12,\tfrac12)$ and exchanges $A$ and $B$. It keeps the $z$ component of a moment, so the pattern is reversed: sign $-1$.
3. The operation $2_x$ also exchanges the sites, but it reverses the $z$ component. The pattern is restored: sign $+1$.
4. Inversion about $A$ keeps both sites, up to lattice translations, and leaves moments unchanged because they are axial vectors: sign $+1$.

The signs $(-,+,+)$ belong to $B_{1g}$, so the model has magnetic point group $4'/mmm'$. Its symmetry forbids a net magnetisation and a linear magnetoelectric effect, and it allows two independent piezomagnetic coefficients.

## What each route assumes

**Both routes** take $1'$ to commute with spatial operations and to square to 1, as it does on magnetic moments. Both restrict the spatial parts to those of three-dimensional lattices, and both identify groups that differ by a rotation of the axes.

**Derivation 1** takes the list of 32 crystallographic point groups as input, together with their subgroups of index 2. It delivers the pair $(G,H)$ for each black-white group.

**Derivation 2** takes as input the eleven crystallographic rotation groups, the factorisation of improper rotations through $\bar1$, and Burnside's lemma. The number of ordinary point groups is then an output.